# Spin mistracking in a ballistic domain wall

## Problem

A cobalt wire along $x$ contains a Bloch wall of width $L$ = 15 nm. It is modelled as a single ballistic channel with exchange splitting $\Delta$ = 1.0 eV and electron velocity $v$ = 10⁶ m/s. Both $\Delta$ and $v$ are assumed parameters, so the numerical results belong to this model.

The unit vector $\mathbf n(x)$ is the spin direction of the lower local band. The upper local band has spin along $-\mathbf n$. With the spin quantised along $z$,

$$\mathbf n=(0,-\sin\theta,\cos\theta),\qquad \theta(x)=\frac{\pi x}{L}\quad(0\le x\le L),$$

with $\theta=0$ before the wall and $\theta=\pi$ behind it. The Hamiltonian is

$$H=-\frac{\hbar^2}{2m}\frac{d^2}{dx^2}-\frac{\Delta}{2}\,\mathbf n(x)\cdot\boldsymbol\sigma .$$

An electron enters from the left in the lower band. Reflection is neglected, and both spin components are taken to move at the same velocity $v$.

(a) Derive the equation for the spin in the frame that turns with $\mathbf n$.

(b) Find the probability $P$ that the electron leaves in the upper local band.

(c) Evaluate $P$ and the exit spin polarisation along $\mathbf n(L)$.

(d) Find the shortest wall longer than the given one for which $P=0$, at the same $\Delta$ and $v$.

(e) Find the behaviour of $P$ for wide and for abrupt walls, and evaluate $P$ for a wall of width 1 nm.

## Solution

### (a) Spin equation in the turning frame

Write $\psi=e^{ikx}\chi(x)$, where $\chi$ is a two-component spinor, $E=\hbar^2k^2/2m$ and $v=\hbar k/m$. Inserting this in $H\psi=E\psi$ gives

$$-\frac{\hbar^2}{2m}\chi''-i\hbar v\,\chi'-\frac{\Delta}{2}\,\mathbf n\cdot\boldsymbol\sigma\,\chi=0 .$$

The stated premises of no reflection and a common velocity are imposed by dropping $\chi''$:

$$i\hbar v\,\frac{d\chi}{dx}=-\frac{\Delta}{2}\,\mathbf n\cdot\boldsymbol\sigma\,\chi .$$

This equation is of first order, so the spinor at $x=0$ fixes the spinor at $x=L$. The matrix on the right is Hermitian, so $\chi^\dagger\chi$ is conserved.

Now set $\chi=U\eta$ with $U=e^{-i\theta\sigma_x/2}$. This rotation satisfies

$$U\sigma_zU^\dagger=\mathbf n\cdot\boldsymbol\sigma,\qquad U^\dagger\frac{dU}{dx}=-\frac{i\pi}{2L}\sigma_x .$$

Substitution and multiplication by $U^\dagger$ from the left give

$$i\hbar v\,\frac{d\eta}{dx}=-\frac{\Delta}{2}\sigma_z\eta-\frac{\pi\hbar v}{2L}\sigma_x\eta
=-\frac{\Delta}{2}\left(\sigma_z+\xi\sigma_x\right)\eta,\qquad \xi=\frac{\pi\hbar v}{L\Delta}.$$

The turning of the wall therefore acts as a constant transverse field, whose strength relative to the exchange field is $\xi$.

### (b) Probability of mistracking

The matrix in the last equation does not depend on $x$, and $(\sigma_z+\xi\sigma_x)^2=1+\xi^2$. Integration from $0$ to $L$ gives

$$\eta(L)=\left[\cos\varphi+i\sin\varphi\,\frac{\sigma_z+\xi\sigma_x}{\sqrt{1+\xi^2}}\right]\eta(0),$$

$$\varphi=\frac{\Delta L}{2\hbar v}\sqrt{1+\xi^2}=\frac{\pi}{2\xi}\sqrt{1+\xi^2}.$$

At the entrance $U=1$, so the lower band is $\eta(0)=(1,0)^T$. At the exit the upper local band is $U(L)(0,1)^T$, so its amplitude is the second component of $\eta(L)$, namely $i\xi\sin\varphi/\sqrt{1+\xi^2}$. Hence

$$\boxed{P=\frac{\xi^2}{1+\xi^2}\,\sin^2\!\left(\frac{\pi}{2\xi}\sqrt{1+\xi^2}\right)}$$

### (c) Values for the given wall

With $\hbar$ = 6.582 × 10⁻¹⁶ eV s, the product $\hbar v$ is 0.6582 eV nm. The ratio of the two fields is

$\xi$ = π × (0.6582 eV nm) / (15 nm × 1.0 eV) = 0.1379.

The units eV nm cancel, so $\xi$ is a pure number. The two factors of $P$ follow:

- prefactor: $\xi^2/(1+\xi^2)$ = 0.01865
- phase: $\varphi$ = 11.502 rad, so $\sin^2\varphi$ = 0.7645

Their product is

**$P$ = 0.0143**, or 1.43 percent.

The lower band has spin projection $+1$ along $\mathbf n(L)$ and the upper band has $-1$. The exit polarisation is therefore

$(1-P)-P=1-2P$ = **0.971**.

### (d) Next wall length without mistracking

Define the length $\ell=\pi\hbar v/\Delta$, so that $\xi=\ell/L$. For the model parameters $\ell$ = 2.068 nm. The phase becomes

$$\varphi=\frac{\pi}{2}\sqrt{1+\frac{L^2}{\ell^2}} .$$

For $L>0$, $P$ vanishes when $\varphi=n\pi$ with a positive integer $n$. This requires $1+L^2/\ell^2=4n^2$, or

$$L_n=\ell\sqrt{4n^2-1},\qquad n=1,2,3,\dots$$

The given wall has $\varphi/\pi$ = 3.661, which lies between 3 and 4. Since $\varphi$ grows with $L$, the next zero is at $n=4$:

$L_4$ = 2.068 nm × $\sqrt{63}$ = **16.4 nm**.

At this length the spin makes four full precession turns about the effective field in the turning frame, since the precession angle is $2\varphi=8\pi$. It then returns to the lower local band.

### (e) Wide and abrupt walls

**Wide wall.** Since $\sin^2\varphi\le1$,

$$P\le\frac{\xi^2}{1+\xi^2}<\xi^2=\frac{\ell^2}{L^2}.$$

The first bound is reached when $\varphi$ is an odd multiple of $\pi/2$. As $\xi\to0$ the maxima of $P$ therefore scale as $\xi^2$, that is, as $1/L^2$ at fixed $\Delta$ and $v$. Between the maxima $P$ returns to zero at the lengths $L_n$.

**Abrupt wall.** For $L\to0$ at fixed $\Delta$ and $v$, $\xi\to\infty$. The prefactor tends to 1 and $\varphi\to\pi/2$, so

$$P\to1 .$$

In this limit the spin keeps its direction in space while $\mathbf n$ reverses, which places the electron in the opposite local band.

**Wall of width 1 nm.** The same $\ell$ gives

$\xi$ = (2.068 nm) / (1 nm) = 2.068,

$\varphi$ = 1.745 rad,

**$P$ = 0.786**.

More than half of the electrons now leave in the opposite local band, whereas in the wall of width 15 nm the fraction is 0.0143.